\section*{Tunnelling Noise Between Laughlin Edges: Quasiparticle Backscattering and Electron Pinch-Off}

\section{What goes wrong without the full law}

Suppose the charge of the carriers at a point contact is read from the noise $S$ of the tunnel current by dividing it by $2I$ (the noise seen at the contacts is a different quantity, discussed later). For quasiparticles of charge $e/3$ at $e^*V=2kT$ this ratio is $0.438\,e$, which is 31 per cent too large. Putting the electron charge into the thermal factor hardly helps: at the same bias the inferred charge is $0.438/1.005=0.436$ in units of $e$. At a pinched-off contact, where electrons tunnel, a fit of $I\propto V^5$ at $eV=6kT$ fails because the local exponent there is 2.33. Dividing by $2I$ and fitting the fifth power both use a low-temperature limit outside its range; the other estimate has the wrong charge in the thermal factor.

For ideal edges with a single mode each, the correct relations to leading order in tunnelling are
\begin{align}
S&=2e^*I_B\coth\frac{e^*V}{2kT},\quad e^*=\frac e3
&&\text{(weak backscattering)},\\
S&=2eI\coth\frac{eV}{2kT}
&&\text{(strong pinch-off)}.
\end{align}
Here $S$ is the one-sided zero-frequency noise of the \emph{tunnel current}. For $kT\ll eV$ and $eV$ far below the cutoff, the second line becomes $S=2eI$ with $I\propto V^5$.

\section{Model and edge operators}

The algebra uses $\hbar=e=k=1$, where $e$ is the magnitude of the electron charge. The filling is $\nu=1/3$. Each edge has one chiral mode of velocity $v$, the edges do not interact with each other, they are in equilibrium before the contact, and tunnelling occurs at one point.

Let $\rho(x)$ be the charge density and $U(x)$ a potential energy per unit charge. The Hall conductance $\nu/2\pi$ feeds charge into the edge:
\begin{equation}
\partial_t\rho+v\,\partial_x\rho=-\frac{\nu}{2\pi}\partial_xU .
\end{equation}
The static solution $\rho=-\nu U/2\pi v$ must minimize the energy, so
\begin{equation}
H=\frac{\pi v}{\nu}\int\rho^2dx+\int U\rho\,dx .
\end{equation}
Write $[\rho(x),\rho(x')]=c\,\delta'(x-x')$. The potential term gives $\partial_t\rho=-i[\rho,H]=-ic\,\partial_xU$, hence $c=-i\nu/2\pi$. With this value the first term of $H$ gives $-v\,\partial_x\rho$, as required.

On an edge of length $L$, let $k_m=2\pi m/L$ and $\rho_m=\int e^{-ik_mx}\rho\,dx$. One integration by parts gives
\begin{equation}
[\rho_m,\rho_m^\dagger]=-\frac{i\nu}{2\pi}(ik_m)L=\nu m,
\qquad \rho_m=\sqrt{\nu m}\,b_m ,
\end{equation}
with $[b_m,b_m^\dagger]=1$. For $U=0$, $H=\sum_{m>0}vk_mb_m^\dagger b_m$, apart from terms in the total charge whose change in one event vanishes as $1/L$.

Which charges can tunnel? Threading one flux quantum, $2\pi$, through the liquid moves the charge $(\nu/2\pi)2\pi=\nu$. A gauge transformation then removes the flux, so a local excitation of charge $\nu$ is left. It can cross the liquid, whereas vacuum can be crossed only by whole electrons. We keep the smallest charge in each case, $q=\nu$ or $q=1$; larger charges have larger scaling exponents.

Define $\phi$ by $\rho=\partial_x\phi/2\pi$. Integrating the density commutator gives $[\rho(x),\phi(x')]=i\nu\,\delta(x-x')$ and $[\phi(x),\phi(x')]=i\pi\nu\,\mathrm{sgn}(x-x')$. Therefore
\begin{equation}
[\rho(x),e^{-iq\phi(x')/\nu}]=q\,\delta(x-x')\,e^{-iq\phi(x')/\nu},
\end{equation}
so this operator adds charge $q$. Exchanging two of them produces the phase $\pi q^2/\nu$ up to sign. For $q=1$ it is $3\pi$, the fermionic sign of an electron.

Adding $q$ at $x=0$ shifts $\rho_m$ by $q$ and hence $b_m$ by $\beta_m=q/\sqrt{\nu m}$. We spread the charge over a length $a$, so that $\beta_m^2=q^2e^{-k_ma}/(\nu m)$. The cutoff time is $\tau=a/v$. Removing $q$ from one edge and adding it to the other excites both, and the summed strength is
\begin{equation}
2\beta_m^2=\frac{\alpha}{m}e^{-k_ma},\qquad \alpha=\frac{2q^2}{\nu}.
\end{equation}
Thus $\alpha=2\nu=2/3$ for quasiparticles and $\alpha=2/\nu=6$ for electrons.

\section{The thermal correlator}

Let $A$ transfer $q$ down the bias. It equals an amplitude $\lambda$ times a unitary operator, and $H_T=A+A^\dagger$. Without the bias phase, $\langle A^\dagger(t)A(0)\rangle=\lambda^2C(t)$.

For one mode of frequency $\omega$ the required product is $e^Xe^Y$, with
\begin{equation}
X=-\beta(b^\dagger e^{i\omega t}-be^{-i\omega t}),\qquad Y=\beta(b^\dagger-b).
\end{equation}
Since $[X,Y]=-2i\beta^2\sin\omega t$ is a number, $e^Xe^Y=e^{X+Y}e^{[X,Y]/2}$. The thermal average of $e^{X+Y}$ is Gaussian:
\begin{equation}
\langle e^{X+Y}\rangle=e^{-\frac12\beta^2|1-e^{i\omega t}|^2\coth(\omega/2T)}
=e^{-\beta^2(1-\cos\omega t)\coth(\omega/2T)} .
\end{equation}
Summing over both edges and letting $L\to\infty$,
\begin{equation}
\ln C=\alpha\int_0^\infty\frac{d\omega}{\omega}e^{-\omega\tau}
\left[(\cos\omega t-1)\coth\frac{\omega}{2T}-i\sin\omega t\right].
\end{equation}

Now put $\coth(\omega/2T)=1+2\sum_{n\ge1}e^{-n\omega/T}$. The first term needs
\begin{equation}
\int_0^\infty\frac{d\omega}{\omega}e^{-\omega\tau}(e^{-i\omega t}-1)
=-\ln(1+it/\tau),
\end{equation}
which follows by differentiating in $t$. The other terms are twice the real part of the same integral with $\tau\to\tau+n/T$. They give the product $\prod_{n\ge1}[1+t^2/(\tau+n/T)^2]^{-1}$, a ratio of Gamma functions:
\begin{equation}
C(t)=\left[\frac{|\Gamma(1+T\tau+iTt)|^2}
{\Gamma(1+T\tau)^2(1+it/\tau)}\right]^\alpha .
\end{equation}
Using $\Gamma(1+z)=z\Gamma(z)$ with $z=T\tau+iTt$,
\begin{equation}
C(t)=\left[\frac{T\tau\,\Gamma(T\tau+iTt)\,\Gamma(1+T\tau-iTt)}
{\Gamma(1+T\tau)^2}\right]^\alpha .
\end{equation}

\section{Rates, current and noise}

An event releases $E=qV$. The golden rule, with its energy delta function written as a time integral, gives
\begin{equation}
W(E)=\lambda^2\int_{-\infty}^{\infty}dt\,e^{iEt}C(t).
\end{equation}
The reverse process has rate $W(-E)$, because changing the sign of every $\beta_m$ leaves $C$ unchanged.

Set $t=s-i/2T$. The singularities of $C$ in the lower half-plane start at $t=-i(1/T+\tau)$, so none is crossed. On the new line
\begin{equation}
C=K(s)^\alpha,\qquad
K(s)=\frac{T\tau\,|\Gamma(\tfrac12+T\tau+iTs)|^2}{\Gamma(1+T\tau)^2},
\end{equation}
which is real and even in $s$. Consequently
\begin{equation}
W(E)=\lambda^2e^{E/2T}\!\int ds\,\cos(Es)K(s)^\alpha,
\qquad W(-E)=e^{-E/T}W(E).
\label{eq:db}
\end{equation}

Let $N$ count transferred charges. Since $A$ raises $N$ by one, $[A,N]=-A$, and the current operator is
\begin{equation}
\hat I=iq[H_T,N]=iq(A^\dagger-A).
\end{equation}
Our noise convention is $S=\int dt\,\langle\{\delta\hat I(t),\delta\hat I(0)\}\rangle$. The subtracted $\langle\hat I\rangle^2$ is of order $\lambda^4$. Terms with two $A$ or two $A^\dagger$ vanish because they change the edge charges, leaving
\begin{equation}
S=q^2\!\int dt\,\langle\{A^\dagger(t),A(0)\}+\{A(t),A^\dagger(0)\}\rangle .
\end{equation}
With bias, $\langle A^\dagger(t)A(0)\rangle=\lambda^2e^{iEt}C(t)$, which integrates to $W(E)$. The opposite order is $\langle A(0)A^\dagger(t)\rangle=\lambda^2e^{iEt}C(-t)$, which integrates to $W(-E)$. The second anticommutator gives the same two rates, so
\begin{equation}
I=q[W(E)-W(-E)],\qquad S=2q^2[W(E)+W(-E)].
\end{equation}
Their ratio, with \eqref{eq:db}, is
\begin{equation}
\frac{S}{2qI}=\frac{1+e^{-qV/T}}{1-e^{-qV/T}}=\coth\frac{qV}{2T}.
\label{eq:noise}
\end{equation}
The same charge appears in the prefactor and in the thermal factor: one counts charge per event, the other compares the energy per event with $T$. The ratio does not depend on $\alpha$ or $\tau$. It was tested by integrating the commutator and anticommutator along real time, without the contour shift, for both charges. The largest relative error was $4\times10^{-13}$.

\section{Current laws and counting}

At $T=0$ the correlator is $(1+it/\tau)^{-\alpha}$, which can be written as
\begin{equation}
(1+it/\tau)^{-\alpha}=\frac{\tau^\alpha}{\Gamma(\alpha)}
\int_0^\infty d\omega\,\omega^{\alpha-1}e^{-\omega\tau}e^{-i\omega t}.
\end{equation}
The time integral selects $\omega=E$. Thus, for $E>0$,
\begin{equation}
I=\frac{2\pi q\lambda^2\tau^\alpha}{\Gamma(\alpha)}(qV)^{\alpha-1}e^{-qV\tau}.
\label{eq:zero}
\end{equation}
Below the cutoff, $I_B\propto V^{-1/3}$ for quasiparticles and $I\propto V^5$ for electrons. The power five comes from a sum over final states, each weighted by its probability. Below the cutoff, mode $k$ emits a Poisson-distributed number of quanta with mean $\alpha/k=6/k$. Up to normalization, the emitted quanta on a ladder of equally spaced levels therefore have the generating function $\exp(6\sum_kz^k/k)=(1-z)^{-6}$, so level $n$ has weight $\binom{n+5}{5}$, which approaches $n^5/120$. An explicit mode-by-mode sum gives the exponent 4.989 between levels 1000 and 2000; the deficit is the expected finite-$n$ correction.

At finite temperature take $T\tau\ll1$ and $E\tau\ll1$. Then $|\Gamma(\frac12+iy)|^2=\pi/\cosh\pi y$ gives $K=\pi T\tau/\cosh(\pi Ts)$. With $u=e^{2\pi Ts}$ the integral becomes a beta function:
\begin{align}
\int\!\frac{e^{iEs}\,ds}{\cosh^\alpha(\pi Ts)}
&=\frac{2^\alpha}{2\pi T}\int_0^\infty\!
\frac{u^{\alpha/2+iE/2\pi T-1}}{(1+u)^\alpha}du\nonumber\\
&=\frac{2^\alpha}{2\pi T}
\frac{|\Gamma(\alpha/2+iE/2\pi T)|^2}{\Gamma(\alpha)} .
\end{align}
Hence
\begin{equation}
I=\frac{2q\lambda^2\tau^\alpha(2\pi T)^{\alpha-1}}{\Gamma(\alpha)}
\sinh\frac{qV}{2T}\left|\Gamma\!\left(\frac\alpha2+\frac{iqV}{2\pi T}\right)\right|^2 .
\label{eq:thermal}
\end{equation}
For electrons, use $|\Gamma(3+iy)|^2=(4+y^2)(1+y^2)\pi y/\sinh\pi y$ with $y=V/2\pi T$. The hyperbolic sines cancel:
\begin{equation}
I=\frac{2\pi\lambda^2\tau^6}{120}\,
V(V^2+4\pi^2T^2)(V^2+16\pi^2T^2).
\label{eq:poly}
\end{equation}
The current is therefore linear for $V\ll T$, with conductance proportional to $T^4$. Its local exponent is
\begin{equation}
\frac{d\ln I}{d\ln V}=1+\frac{2V^2}{V^2+4\pi^2T^2}
+\frac{2V^2}{V^2+16\pi^2T^2}.
\end{equation}
The scales $2\pi T$ and $4\pi T$ explain why $V$ must exceed $T$ by a large factor before the exponent is close to five.

The noise fixes the second cumulant; Poisson statistics requires all of them. To order $\lambda^2$, over a time $t$ long compared with the decay of $C$, there is at most one event, with forward and reverse probabilities $W(\pm E)t$. Hence
\begin{equation}
\ln\langle e^{i\chi N}\rangle=
t\,[W(E)(e^{i\chi}-1)+W(-E)(e^{-i\chi}-1)] .
\end{equation}
The $n$th cumulant of $N$ is $t[W(E)+(-1)^nW(-E)]$. For $qV\gg T$ the reverse rate is negligible and all cumulants are equal at this order. At pinch-off these are Poissonian electrons. Weak backscattering is also Poissonian in this limit, with events of charge $\nu$.

\section{Which noise, and when the expansion holds}

For weak backscattering, the noise of the net current between source and drain, called contact noise here, differs from $S$ at finite temperature. With $G_0=\nu/2\pi$ and linear backscattering conductance $G_B$, the equilibrium contact noise is $4T(G_0-G_B)$, by the Johnson--Nyquist relation. Equation \eqref{eq:noise} instead gives $S\to4TG_B$. Raising the backscattering lowers one and raises the other, so subtracting a fixed background $4TG_0$ does not turn contact noise into $S$.

The difference disappears as $T\to0$ at fixed bias. The mode expansion gives an incoming edge the current spectrum $(\nu\omega/2\pi)\coth(\omega/2T)$, which tends to $\nu T/\pi$ at zero frequency and vanishes with $T$. Its correlation with the tunnel current then vanishes too, by the Cauchy--Schwarz inequality. The contact noise becomes $S$. This needs $4TG_0\ll S$, which for weak backscattering is much stricter than $qV\gg T$: in the worked example below, $4TG_0$ is 36 times $S$ at the lowest bias and 89 times $S$ at the highest.

Weak backscattering also requires $I_B\ll\nu V/2\pi$. From \eqref{eq:thermal}, $G_B\propto T^{\alpha-2}=T^{-4/3}$, so lowering $T$ and $V$ together eventually invalidates the expansion. Electron tunnelling weakens in the same limit. The two amplitudes are independent inputs here; the derivation does not connect the two regimes.

\section{Worked example}

Take $kT=5\times10^{-6}$ eV, $\hbar v=0.5$ eV\,\AA\ and $a=50$ \AA. The cutoff energy is $0.5/50=0.01$ eV. The amplitudes are $5\times10^{-6}$ eV for quasiparticles and $5\times10^{-3}$ eV for electrons. These are round model parameters. In GaAs the excitation gap at $\nu=1/3$ is of order 1 meV or less, so a real contact has a lower cutoff than this one, and its cutoff corrections at the same bias are larger than those found below. Currents are given as $\hbar I/e$ and noise as $\hbar S/e^2$, both in eV.

At $eV=3\times10^{-5}$ eV the quasiparticle thermal argument is
\begin{equation}
\frac{e^*V}{2kT}=\frac{(1/3)(3\times10^{-5})}{2(5\times10^{-6})}=1 .
\end{equation}
The current is $3.3237\times10^{-8}$ eV, and
\begin{equation}
\frac{\hbar S}{e^2}=2\cdot\frac13\cdot1.3130\cdot3.3237\times10^{-8}\ \mathrm{eV}
=2.909\times10^{-8}\ \mathrm{eV}.
\end{equation}
Dividing by twice the current gives 0.438; dividing again by 1.313 recovers $1/3$. At $eV=3\times10^{-4}$ eV the thermal factor is one to six decimals and the uncorrected ratio is already 0.333.

In the scaling form \eqref{eq:thermal}, which drops the cutoff corrections, the quasiparticle current exponent changes from 0.144 at the lowest bias to $-0.284$, $-0.349$ and $-0.336$ at $eV=0.6$, 1.2 and $3\times10^{-4}$ eV. It thus passes below $-1/3$ and returns. Stirling's series explains this: for large $y=qV/2\pi T$,
\begin{equation}
I\propto y^{\alpha-1}\left[1+\frac{\alpha(\alpha-1)(\alpha-2)}{24y^2}+\dots\right].
\end{equation}
For $\alpha=2/3$ the correction is positive and decreases with $y$, making the slope more negative than $-1/3$.

For electrons the exponents at the same four biases are 2.33, 3.52, 4.44 and 4.89. At the highest bias, \eqref{eq:zero} without its cutoff factor gives
\begin{equation}
\frac{2\pi(5\times10^{-3})^2(3\times10^{-4})^5}{120\,(0.01)^6}\ \mathrm{eV}
=3.18\times10^{-12}\ \mathrm{eV}.
\end{equation}
The thermal factors in \eqref{eq:poly} are $1.011\times1.044=1.055$, which raise this to $3.36\times10^{-12}$ eV. The noise is $6.71\times10^{-12}$ eV, twice the current, as for single electrons.

To convert, multiply the current energy expressed in volts by $e^2/\hbar$, and the noise energy by $e^3/\hbar$. At the highest bias this gives $I_B=4.37\times10^{-12}$ A and $S=4.67\times10^{-31}$ A$^2$/Hz for backscattering, and $I=8.2\times10^{-16}$ A and $S=2.6\times10^{-34}$ A$^2$/Hz at pinch-off.

Keeping the cutoff lowers these currents by 1.0 and 3.0 per cent, close to $qV\tau=0.01$ and 0.03, as the exponential in \eqref{eq:zero} predicts. It also lowers the local exponents, by about $qV\tau$ at high bias. They become 0.143, $-0.286$, $-0.353$, $-0.346$ for quasiparticles and 2.32, 3.52, 4.43, 4.87 for electrons. With this cutoff the quasiparticle exponent rises only to about $-0.346$ and then falls again, so it does not return to $-1/3$. The backscattered fraction is 0.038 near zero bias and 0.0011 at the highest bias, so the expansion parameter is small throughout this example. At pinch-off the transmitted fraction of $\nu V/2\pi$ is $2\times10^{-7}$ at the highest bias. These fractions depend on the cutoff. With a cutoff of 1 meV and the same amplitudes, the backscattered fraction near zero bias is 0.175 and the transmitted fraction is 0.155. The cutoff then lowers the currents at the highest bias by 9.5 and 26.5 per cent, and the exponents there are $-0.44$ and 4.60.

For implementation, evaluate \eqref{eq:thermal} with logarithms of the Gamma function. If the cutoff matters, choose the integration line according to the bias. On the real-time line $C(0)=1$, while the electron rate is of order $\tau^6$, so digits cancel at low bias. On the shifted line of \eqref{eq:db} the prefactor $e^{E/2T}$ multiplies an exponentially small integral, so digits cancel when $qV\gg T$. For the electron parameters above, in double precision, the shifted line is still accurate to better than $10^{-6}$ at $eV=60kT$ but fails at $90kT$, where real-time integration works well. The numerical output below lists all four biases.

\section*{Calculated quantities}
\begin{verbatim}
filling nu = quasiparticle charge e*/e: 0.333333
kT: 5.000e-06 eV
hbar v: 0.50 eV angstrom
cutoff length a: 50.0 angstrom
cutoff energy hbar v/a: 1.000e-02 eV
quasiparticle: amplitude 5.00e-06 eV, alpha 0.6667
  T=0 current exponent: formula -0.3333, level ladder -0.3333
electron: amplitude 5.00e-03 eV, alpha 6.0000
  T=0 current exponent: formula 5.0000, level ladder 4.9892
largest relative error of coth law in real time: 3.8e-13
largest error of rate formulas, tau -> 0: 1.0e-03
--- quasiparticle tunnelling ---
eV = 3.00e-05 eV: qV/2kT = 1.0000, coth = 1.313035
  hbar I/e = 3.3237e-08 eV, hbar S/e^2 = 2.9094e-08 eV
  S/(2eI) = 0.437678, dlnI/dlnV = 0.1442
eV = 6.00e-05 eV: qV/2kT = 2.0000, coth = 1.037315
  hbar I/e = 3.0997e-08 eV, hbar S/e^2 = 2.1436e-08 eV
  S/(2eI) = 0.345772, dlnI/dlnV = -0.2837
eV = 1.20e-04 eV: qV/2kT = 4.0000, coth = 1.000671
  hbar I/e = 2.4560e-08 eV, hbar S/e^2 = 1.6385e-08 eV
  S/(2eI) = 0.333557, dlnI/dlnV = -0.3493
eV = 3.00e-04 eV: qV/2kT = 10.0000, coth = 1.000000
  hbar I/e = 1.7970e-08 eV, hbar S/e^2 = 1.1980e-08 eV
  S/(2eI) = 0.333333, dlnI/dlnV = -0.3359
at eV = 3.00e-04 eV: I = 4.3741e-12 A, S = 4.6721e-31 A^2/Hz
  relative current change from finite cutoff: -0.0099
--- electron tunnelling ---
eV = 3.00e-05 eV: qV/2kT = 3.0000, coth = 1.004970
  hbar I/e = 3.5923e-16 eV, hbar S/e^2 = 7.2203e-16 eV
  S/(2eI) = 1.004970, dlnI/dlnV = 2.3252
eV = 6.00e-05 eV: qV/2kT = 6.0000, coth = 1.000012
  hbar I/e = 2.7192e-15 eV, hbar S/e^2 = 5.4384e-15 eV
  S/(2eI) = 1.000012, dlnI/dlnV = 3.5236
eV = 1.20e-04 eV: qV/2kT = 12.0000, coth = 1.000000
  hbar I/e = 4.4346e-14 eV, hbar S/e^2 = 8.8693e-14 eV
  S/(2eI) = 1.000000, dlnI/dlnV = 4.4414
eV = 3.00e-04 eV: qV/2kT = 30.0000, coth = 1.000000
  hbar I/e = 3.3568e-12 eV, hbar S/e^2 = 6.7136e-12 eV
  S/(2eI) = 1.000000, dlnI/dlnV = 4.8943
at eV = 3.00e-04 eV: I = 8.1709e-16 A, S = 2.6182e-34 A^2/Hz
  relative current change from finite cutoff: -0.0304
backscattered fraction at eV = 1.00e-09 eV: 0.03789
backscattered fraction at eV = 3.00e-05 eV: 0.02088
backscattered fraction at eV = 6.00e-05 eV: 0.00974
backscattered fraction at eV = 1.20e-04 eV: 0.00386
backscattered fraction at eV = 3.00e-04 eV: 0.00113
pinch-off transmitted fraction at eV = 3.00e-04 eV: 2.109e-07
\end{verbatim}
